# Floating-base phototransistor: limits and scaling of gain, bandwidth and noise

## 1. The model and its static gain

Take an npn AlGaAs/GaAs transistor with a wide-gap emitter, an open base terminal and a fixed collector–emitter voltage. The emitter junction is forward biased by $V\gg V_T=kT/q$ and the collector junction is reverse biased. Dark leakage, avalanche multiplication and series resistance are left out.

Light creates pairs that the collector junction separates at a rate $I_{ph}/q$. The electrons go to the collector and the holes to the base. Three currents are needed:

- $I_n$: electrons injected by the emitter that reach the collector,
- $I_B$: holes lost in the base and emitter,
- $I_C$: the current at the collector terminal.

Define the static gain $h_{FE}=I_n/I_B$ and the small-signal gain $h_{fe}=dI_n/dI_B$.

**Predict.** No wire feeds the base. What fixes $I_B$ in steady state?

The hole charge is constant, so loss equals supply: $I_B=I_{ph}$. The terminal collects injected and photogenerated electrons together:

$$I_C=I_n+I_{ph}=(1+h_{FE})\,I_{ph}.$$

For $h_{FE}\ll1$ the device acts as a photodiode with the correction factor $1+h_{FE}$. For $h_{FE}\gg1$ the current is $h_{FE}I_{ph}$ with the correction factor $1+1/h_{FE}$. The two parts are equal at $h_{FE}=1$.

## 2. The response time

With the collector–emitter voltage fixed, a change of $V$ appears across both junctions. Their capacitances therefore add, $C=C_e+C_c$, and are held constant here. The injected electrons need a neutralising hole charge $\tau_F I_n$, where $\tau_F$ is the forward transit time. Hole conservation reads

$$\frac{d}{dt}\left(CV+\tau_F I_n\right)=I_{ph}-I_B .$$

**Predict.** Which derivative gives the time constant of a small disturbance?

It is stored charge per unit of loss current, $\tau=dQ/dI_B$. With $I_n\propto e^{V/V_T}$, so that $dV=V_T\,dI_n/I_n$,

$$\tau=h_{fe}\left[\frac{V_T\,C}{I_n}+\tau_F\right].$$

The injected current follows modulated light as $i_n/i_{ph}=h_{fe}/(1+i\omega\tau)$. Its half-power bandwidth is $f=1/(2\pi\tau)$, and this is the bandwidth meant below.

The terminal current also contains the direct photocurrent and the displacement current of $C_c$. The electrons stored in the base are taken to enter through the emitter. The difference from $i_n/i_{ph}$ is then

$$1-\frac{i\omega\tau\kappa}{1+i\omega\tau},\qquad \kappa=\frac{C_cV_T/I_n}{CV_T/I_n+\tau_F}<1 .$$

Its squared modulus is $[1+\omega^2\tau^2(1-\kappa)^2]/(1+\omega^2\tau^2)\le1$. The terminal gain thus differs from the injected-current gain by at most one.

## 3. Dimensional analysis

The quantities $\tau,\tau_F,V_T,C,I_n$ are built from volt, ampere and second. Five quantities and three independent units leave two dimensionless groups, besides the gains:

$$\frac{\tau}{\tau_F},\qquad x=\frac{I_n\tau_F}{V_TC}=\frac{I_n}{I_x},\qquad I_x=\frac{V_TC}{\tau_F}.$$

The group $x$ compares transit charge with the junction charge $V_TC$. In these variables $\tau/\tau_F=h_{fe}(1+1/x)$.

**Predict.** Suppose the gain is constant, $h_{fe}=h_{FE}=h$. In weak light, does a larger gain slow the device?

Insert $I_n=hI_{ph}$:

$$f=\frac{1}{2\pi\left(V_TC/I_{ph}+h\tau_F\right)} .$$

The gain has cancelled from the first term. The limits and their leading corrections are

$$f\simeq\frac{I_{ph}}{2\pi V_TC}\,(1-x)\quad(x\ll1),\qquad
f\simeq\frac{1}{2\pi h\tau_F}\left(1-\frac1x\right)\quad(x\gg1).$$

In weak light the bandwidth is proportional to the light level and, to leading order, independent of gain. In strong light it is independent of the light and inversely proportional to gain. At $x=1$ it is half of either limiting law.

## 4. Numbers at 850 nm

At 850 nm the photon energy is 1.459 eV. This exceeds the GaAs gap of 1.42 eV (300 K, compiled value, Wing 2021), so band-to-band absorption in GaAs is allowed by energy. The emitter is assumed transparent at this wavelength.

The model device has these assumed parameters:

- a square junction of side 50 µm and a collector depletion width of 1 µm,
- an emitter capacitance of 2 pF and a transit time of 10 ps,
- a constant gain $h=$ 100,
- 0.6 collected pairs per incident photon.

With the static dielectric constant 12.87 of GaAs (300 K, compiled value, Rakita 2019), the parallel-plate formula gives $C_c=$ 0.285 pF. The total is $C=$ 2.28 pF. At 300 K the crossover current is $I_x=$ 5.91 mA, which this model reaches at an optical power of 144 µW.

| Power (µW) | $I_n$ (mA) | $x$ | $f$ (MHz) |
|---|---|---|---|
| 1 | 0.0411 | 0.00696 | 1.10 |
| 100 | 4.11 | 0.696 | 65.3 |
| 1000 | 41.1 | 6.96 | 139 |

The strong-light ceiling is $1/(2\pi h\tau_F)=$ 159 MHz.

**Predict.** Starting from the first row, which parameters change $f$ in proportion, and which hardly matter?

The table gives the exponent of each parameter in the two limits, with the others held fixed. The last column places the crossover for a power of 1 µW.

| Parameter | Weak, $x\ll1$ | Strong, $x\gg1$ | Crossover |
|---|---|---|---|
| light $I_{ph}$ | $1$ | $0$ | $V_TC/(h\tau_F)=$ 59.1 µA |
| gain $h$ | $0$ | $-1$ | $V_TC/(I_{ph}\tau_F)=$ 1.44 × 10⁴ |
| capacitance $C$ | $-1$ | $0$ | $I_n\tau_F/V_T=$ 0.0159 pF |
| transit time $\tau_F$ | $0$ | $-1$ | $V_TC/I_n=$ 1.44 ns |
| temperature $T$ | $-1$ | $0$ | $qI_n\tau_F/(kC)$ |

For the light row the crossover does not depend on the power. Raising light, gain or transit time moves the device toward the strong limit; raising $C$ or $T$ moves it back. The correction factors are $1-x$ and $1-1/x$ in every row.

**Modulation frequency.** The magnitude of $i_n/i_{ph}$ is

$$\frac{h}{\sqrt{1+\omega^2\tau^2}}\simeq
\begin{cases}h\,(1-\omega^2\tau^2/2), & \omega\tau\ll1\\[2pt]
\dfrac{h}{\omega\tau}\left(1-\dfrac{1}{2\omega^2\tau^2}\right), & \omega\tau\gg1.\end{cases}$$

The crossover is $\omega\tau=1$. For $h>1$ the magnitude falls to one at $\omega\tau=\sqrt{h^2-1}$, which is 110 MHz in the first row of the power table.

## 5. When gain depends on current

Let the hole loss follow $I_B\propto e^{V/(nV_T)}$ with a constant $n\ge1$. Since $I_B\propto I_n^{1/n}$, differentiation gives $h_{fe}=n\,h_{FE}$, and

$$f=\frac{I_{ph}}{2\pi n\,V_TC\,(1+x)} .$$

**Predict.** Does the bandwidth stay proportional to light in the weak limit? Does it still level off in strong light?

The weak limit is $I_{ph}/(2\pi nV_TC)$. Proportionality survives, with slope reduced by $n$. In strong light $f\propto I_{ph}/I_n\propto I_{ph}^{\,1-n}$, so for $n>1$ the bandwidth falls again.

A maximum therefore lies between the limits. Because $1/f\propto x^{1-1/n}(1+1/x)$, setting the derivative to zero gives

$$x_{\max}=\frac{1}{n-1},\qquad I_n=\frac{I_x}{n-1}.$$

As $n\to1$ the maximum moves to infinite current, which restores the plateau. For an assumed $n=$ 1.5, the maximum lies at $I_n=$ 11.8 mA. The leading weak-light bandwidth at 1 µW is then 0.739 MHz.

## 6. Low-frequency noise

Use one-sided spectral densities and let $\omega\tau\ll1$. Assume independent, full shot noise in three currents: $2qI_{ph}$ for photogeneration, $2qI_B$ for hole loss and $2qI_n$ for injection. Call their fluctuations $\xi_{ph},\xi_B,\xi_n$.

**Predict.** Which of the three are amplified?

Photogeneration and hole loss both disturb the base charge, with opposite signs. The injection noise appears at the output once. Photogenerated electrons add one further direct term:

$$\delta I_C=(1+h_{fe})\,\xi_{ph}-h_{fe}\,\xi_B+\xi_n .$$

Square the coefficients, weight them with $I_B=I_{ph}$ and $I_n=h_{FE}I_{ph}$, and add:

$$S=2qI_C\left[1+\frac{2h_{fe}(1+h_{fe})}{1+h_{FE}}\right].$$

For $h_{fe}=nh_{FE}$ and large gain, the bracket becomes

$$1+\frac{2h_{fe}^2}{h_{FE}}-2n(n-1)+O(1/h_{FE}).$$

The leading law is thus $S\simeq2qI_C(1+2h_{fe}^2/h_{FE})$. For constant gain the bracket is $1+2h$ at any $h$. Its two terms cross at $h=1/2$.

In the constant-gain model at 1 µW, $S=$ 2.68 × 10⁻²¹ A²/Hz.

**Predict.** Does a very large gain make the noise referred to the input grow without bound?

Divide $S$ by the signal gain squared, $(1+h_{fe})^2$, and by the photon shot noise $2qI_{ph}$. For constant gain this excess factor is

$$F=1+\frac{h}{1+h}\simeq
\begin{cases}1+h-h^2, & h\ll1\\ 2-1/h, & h\gg1.\end{cases}$$

It rises from one to two and passes the midpoint at $h=1$. The limit two has a direct reading: hole loss carries the same mean current as photogeneration and contributes equal shot noise. For the model device $F=$ 1.990.

## 7. Noise and bandwidth together

Weak light lowers the bandwidth as well as the signal. Keep constant gain and consider the fluctuations that act through the base charge. Their input density $4qI_{ph}$ is white and passes the single pole of section 2.

**Predict.** As the light is dimmed, does the relative fluctuation of the injected current, summed over all frequencies, grow?

The integral $\int_0^\infty df/[1+(2\pi f\tau)^2]=1/(4\tau)$ gives

$$\frac{\langle\delta I_n^2\rangle}{I_n^2}=\frac{q}{I_{ph}\tau}=\frac{q}{V_TC\,(1+x)} .$$

In the weak limit the light level has cancelled. Since $\delta V=V_T\,\delta I_n/I_n$, the base voltage then obeys $\langle\delta V^2\rangle=kT/C$. In strong light the relative variance falls as $1/x$.

At 1 µW the relative root-mean-square fluctuation from this part is 0.164 percent.

## 8. Try the inverse problem

What optical power gives the constant-gain model a bandwidth of 10 MHz?

Write $f=f_s\,x/(1+x)$ with $f_s=1/(2\pi h\tau_F)$, and solve for $x$:

$$x=\frac{f}{f_s-f},\qquad P=P_x\,x,$$

where $P_x$ is the crossover power. A solution requires $f<f_s$. Here $x=$ 0.0670 and $P=$ 9.63 µW.